# Phonon-Limited Heat Resistivity and Lorenz Ratio in a Simple Metallic Silicide: test program

```python
"""Low-temperature electronic heat resistance of a simple metal with phonons.

Result under test, for t = T/Theta -> 0 and phonons kept in equilibrium:
    W = 1/kappa ~ T^2,   rho ~ T^5,   L/L0 = (3/pi^2) C A b t^2.
Symbols: x = (energy - mu)/kT, y = phonon energy/kT, w = f(1-f),
b = qD^2/(2 kF^2), A = 240 zeta(5), C = integral of w x g, where g solves
the energy-exchange collision equation M g = w x.  lam is the coupling in
alpha^2F = lam (omega/omegaD)^2, and Gamma = 2 pi lam omegaD.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.special import zeta

hbar, kB, e, m = sc.hbar, sc.k, sc.e, sc.m_e
pi = np.pi

# Round model parameters (SI)
n, n_cell, Theta, lam, mass_density = 2e28, 2.5e28, 500.0, 0.4, 5000.0
rho_res = 1e-9          # residual resistivity, ohm m
T_main = 10.0
kF = (3 * pi**2 * n)**(1 / 3)
qD = (6 * pi**2 * n_cell)**(1 / 3)
assert qD < 2 * kF
vF = hbar * kF / m
EF = (hbar * kF)**2 / (2 * m)
omegaD = kB * Theta / hbar
c = omegaD / qD
b = qD**2 / (2 * kF**2)
N0 = m * kF / (2 * pi**2 * hbar**2)
D = np.sqrt(4 * lam * mass_density * c**2 * kF**2 / (N0 * qD**2))
Gamma = 2 * pi * lam * omegaD
A = 240 * zeta(5)
L0 = pi**2 * kB**2 / (3 * e**2)


def kernel(x, xp):
    """Symmetric equilibrium transition factor."""
    return 1 / (8 * np.cosh(x / 2) * np.cosh(xp / 2)
                * abs(np.sinh((x - xp) / 2)))


def solve(t, b_value, impurity=0.0):
    """Grid solution; times are in units of 1/(Gamma t^3).

    impurity is the elastic rate in units of Gamma t^3.
    Returns charge integral, heat integral, x grid and heat function.
    """
    half_width, y_cut = 24.0, 1 / t
    if y_cut < 2 * half_width:
        cut = max(10, int(round(y_cut / 0.04)))
        h = y_cut / cut
    else:
        cut, h = None, 0.04
    half_n = int(half_width / h)
    x = h * np.arange(-half_n, half_n + 1)
    y = h * np.arange(len(x))
    profile = np.zeros(len(x))
    profile[1:] = y[1:]**2 / (2 * np.sinh(y[1:] / 2))
    if cut is not None:
        profile[cut + 1:] = 0
        profile[cut] *= 0.5
    root_w = 1 / (2 * np.cosh(x / 2))
    out_rate = h * (toeplitz(profile) @ root_w) / root_w
    matrix = -h * toeplitz(profile * (1 - b_value * t**2 * y**2))
    matrix[np.diag_indices(len(x))] += out_rate + impurity
    sources = np.column_stack([root_w, root_w * x])
    u = np.linalg.solve(matrix, sources)
    charge = h * np.sum(root_w * u[:, 0])
    heat = h * np.sum(root_w * x * u[:, 1])
    return charge, heat, x, u[:, 1] / root_w


# Test: three-dimensional golden-rule sum against the reduced kernel
def fermi(x):
    return 1 / (np.exp(x) + 1)


def golden_rule_sum(x, g, T):
    k = np.sqrt(2 * m * (EF + x * kB * T)) / hbar

    def integrand(y, sign):
        q = y * kB * T / (hbar * c)
        xp = x + sign * y
        kp = np.sqrt(2 * m * (EF + xp * kB * T)) / hbar
        cos_q = (kp**2 - k**2 - q**2) / (2 * k * q)
        cos_kk = (k + q * cos_q) / kp
        bose = 1 / np.expm1(y) + (0 if sign > 0 else 1)
        phase_space = m * q / (4 * pi**2 * hbar**2 * k)
        strength = 2 * pi / hbar * D**2 * hbar * q / (2 * mass_density * c)
        return (phase_space * strength * fermi(x) * (1 - fermi(xp)) * bose
                * (g(x) - cos_kk * g(xp)) * kB * T / (hbar * c))
    return sum(quad(integrand, 1e-5, 40, args=(s,), epsabs=0,
                    epsrel=1e-7, limit=200)[0] for s in (1, -1))


def reduced_sum(x, g, T):
    t = T / Theta

    def integrand(y):
        return (y**2 * kernel(x, x + y)
                * (g(x) - (1 - b * t**2 * y**2) * g(x + y)))
    return Gamma * t**3 * (quad(integrand, -40, -1e-5, limit=200)[0]
                           + quad(integrand, 1e-5, 40, limit=200)[0])


for trial in (lambda x: 1.0, lambda x: x):
    full = golden_rule_sum(1.3, trial, T_main)
    reduced = reduced_sum(1.3, trial, T_main)
    assert abs(full / reduced - 1) < 0.01

# Two-dimensional quadrature in centre and difference of the two energies
node, weight = np.polynomial.legendre.leggauss(240)
centre, w_centre = 40 * node, 40 * weight
diff, w_diff = 30 * (node + 1), 30 * weight
CE, Y = np.meshgrid(centre, diff, indexing="ij")
K2 = 1 / (4 * (np.cosh(CE) + np.cosh(Y / 2)) * np.sinh(Y / 2))
area = np.outer(w_centre, w_diff)
A_direct = 2 * np.sum(area * Y**4 * K2)
assert abs(A_direct / A - 1) < 1e-6

# Test: heat constant C by grid solution and by a Ritz lower bound
t_low = 0.0025
C, x_grid, g_grid = solve(t_low, 0.0, 1e-9)[1:]
basis = [lambda x, p=p: x / (1 + x**2 / 20)**p for p in range(6)]
steps = [f(CE - Y / 2) - f(CE + Y / 2) for f in basis]
ritz_matrix = np.array([[np.sum(area * Y**2 * K2 * s1 * s2)
                         for s2 in steps] for s1 in steps])
w_node = 1 / (4 * np.cosh(centre / 2)**2)
ritz_source = np.array([np.sum(w_centre * w_node * centre * f(centre))
                        for f in basis])
C_ritz = ritz_source @ np.linalg.solve(ritz_matrix, ritz_source)
C_trial = 2 * pi**4 / (9 * A)
assert abs(ritz_source[0]**2 / ritz_matrix[0, 0] / C_trial - 1) < 1e-6
assert C_ritz < C * (1 + 1e-4) and abs(C_ritz / C - 1) < 1e-3
assert C > C_trial

# Test: transport prefactor from the energy-resolved band sum
k_grid = np.sqrt(2 * m * (EF + x_grid * kB * T_main)) / hbar
band = 2 * (m * k_grid / (2 * pi**2 * hbar**2)) * (hbar * k_grid / m)**2 / 3
w_grid = 1 / (4 * np.cosh(x_grid / 2)**2)
band_sum = np.sum(band * w_grid * x_grid * g_grid) * (x_grid[1] - x_grid[0])
assert abs(band_sum / (n / m * C) - 1) < 1e-3

# Test: limiting powers and prefactors from the complete equation
s0a, s1a = solve(t_low, b)[:2]
s0b, s1b = solve(2 * t_low, b)[:2]
power_rho = np.log2(8 * s0a / s0b)
power_W = np.log2(4 * s1a / s1b)
power_L = np.log2((s1b / s0b) / (s1a / s0a))
assert abs(power_rho - 5) < 0.02
assert abs(power_W - 2) < 0.02
assert abs(power_L - 2) < 0.02
assert abs(s0a * b * A * t_low**2 - 1) < 0.01
assert abs(s1a / C - 1) < 0.01

# Test of cause: halving the angular term changes charge but not heat flow
s0h, s1h = solve(2 * t_low, b / 2)[:2]
assert abs(s0h / s0b - 2) < 0.02 and abs(s1h / s1b - 1) < 0.01

# Test: nearly elastic scattering restores the Sommerfeld value
s0_hot, s1_hot = solve(5.0, b)[:2]
L_hot = 3 / pi**2 * s1_hot / s0_hot
assert abs(L_hot - 1) < 0.015

# Test: excess heat resistance when impurities dominate
strong = 1e5
s1_dirty = solve(t_low, b, strong)[1]
excess = 1 / s1_dirty - 3 * strong / pi**2
assert abs(excess * C_trial - 1) < 0.01


def transport(T, residual=0.0):
    """Resistivity (ohm m), heat conductivity (W/m/K), and L/L0."""
    t = T / Theta
    unit_rate = Gamma * t**3
    impurity = residual * n * e**2 / m / unit_rate
    s0, s1 = solve(t, b, impurity)[:2]
    rho = m * unit_rate / (n * e**2 * s0)
    kappa = n * kB**2 * T / m * s1 / unit_rate
    return rho, kappa, rho * kappa / T / L0


assert transport(1.0, rho_res)[2] > 0.99

# Phonon decay into electrons: rate = decay * omega; test by event balance
decay = 4 * pi * lam * (kF / qD)**2 * c / vF
t_main = T_main / Theta
y_test = 3.0
events = quad(lambda x: kernel(x, x + y_test), -40, 40)[0]
electron_side = (2 * N0 * kB * T_main * Gamma * t_main**3
                 * y_test**2 * events)
bose = 1 / np.expm1(y_test)
q_unit = kB * T_main / (hbar * c)
phonon_side = (q_unit**3 * y_test**2 / (2 * pi**2) * bose * (bose + 1)
               * decay * y_test * kB * T_main / hbar)
assert abs(electron_side / phonon_side - 1) < 1e-5


# Largest share of dissipation removable by electron-driven phonon drag
def drag_share(g_left, g_right):
    ratio = c / vF
    q_rel = q_unit * Y / kF
    c1, c2 = ratio - q_rel / 2, ratio + q_rel / 2
    along = c1 * g_left - c2 * g_right
    across2 = (1 - q_rel**2 / 4) * (g_left - g_right)**2
    wk = w_centre[:, None] * K2
    removed = np.sum(wk * along, axis=0)**2 / np.sum(wk, axis=0)
    total = np.sum(wk * (along**2 + across2), axis=0)
    mode_weight = w_diff * diff**2
    return np.sum(mode_weight * removed) / np.sum(mode_weight * total)


keep = np.ones_like(Y)
share_charge = drag_share(keep, keep)
share_heat = drag_share(np.interp(CE - Y / 2, x_grid, g_grid),
                        np.interp(CE + Y / 2, x_grid, g_grid))
assert share_charge > 0.999 and share_heat < 2 * (c / vF)**2

# Umklapp estimate: eight shortest reciprocal vectors of an fcc cell.
# Longitudinal phonons only.  Slower transverse phonons also couple in
# umklapp events, from a lower threshold, and can add about two to three
# times the normal resistivity at 10 K, which spoils the ideal L law there.
G = 2 * pi * np.sqrt(3) / (4 / n_cell)**(1 / 3)
q_gap = G - 2 * kF
assert q_gap > 0


def umklapp_ratio(T):
    scale = kB * T / (hbar * c)

    def thermal(q):
        y = q / scale
        return y / (4 * np.sinh(y / 2)**2)

    def extra(q):
        p_integral = ((2 * kF)**3 - (G - q)**3) / (3 * G * q)
        return 16 * pi * q**3 * thermal(q) * p_integral
    qn = np.linspace(1e-4 * scale, min(qD, 45 * scale), 6001)
    qu = np.linspace(q_gap, min(qD, q_gap + 45 * scale), 6001)
    normal = np.trapezoid(4 * pi * qn**4 * thermal(qn), qn) \
        if hasattr(np, "trapezoid") else \
        np.trapz(4 * pi * qn**4 * thermal(qn), qn)
    added = np.trapezoid(extra(qu), qu) if hasattr(np, "trapezoid") \
        else np.trapz(extra(qu), qu)
    return added / normal


# Example at the main temperature
rho10, kappa10, L10 = transport(T_main)
law = 3 / pi**2 * C * A * b * t_main**2
rate_charge = rho10 * n * e**2 / m
rate_heat = n * kB**2 * T_main * pi**2 / (3 * m * kappa10)
rate_ee = (pi * kB * T_main)**2 / (hbar * EF)
W_coeff = m * Gamma / (n * kB**2 * C * Theta**3)
heat_integral = quad(lambda y: y**3 / (4 * np.sinh(y / 2)**2), 1e-6, 50)[0]
kappa_lattice = (c**2 / 3 * kB * q_unit**3 / (2 * pi**2)
                 * heat_integral * hbar / (decay * kB * T_main))
phonon_path = c / (decay * 5 * kB * T_main / hbar)

print(f"carrier density {n/1e6:.2e} cm^-3; cells {n_cell/1e6:.2e} cm^-3")
print(f"Theta {Theta:.0f} K; lambda {lam:.2f}; mass 1 m_e")
print(f"mass density {mass_density/1000:.1f} g/cm^3")
print(f"kF {kF*1e-9:.3f} nm^-1; qD {qD*1e-9:.3f} nm^-1; b {b:.4f}")
print(f"Fermi energy {EF/e:.3f} eV; coupling D {D/e:.2f} eV")
print(f"vF {vF:.3e} m/s; sound speed {c:.0f} m/s; c/vF {c/vF:.5f}")
print(f"Gamma {Gamma:.3e} s^-1; L0 {L0:.4e} V^2/K^2")
print(f"A {A:.4f}; C grid {C:.5f}; C Ritz {C_ritz:.5f}")
print(f"C from trial g=x {C_trial:.5f}; C/C_trial {C/C_trial:.4f}")
print(f"(3/pi^2) C A = {3/pi**2*C*A:.4f}")
print(f"low-T powers: rho {power_rho:.4f}, W {power_W:.4f}, L {power_L:.4f}")
print(f"b halved: rho factor {s0b/s0h:.4f}, kappa factor {s1h/s1b:.4f}")
print(f"L/L0 at T = 5 Theta: {L_hot:.4f}")
print(f"W/T^2 limit {W_coeff:.4e} m/(W K)")
print(f"L/(L0 T^2) limit {law/T_main**2:.4e} K^-2")
print(f"at {T_main:.0f} K: rho {rho10*1e8:.4e} uohm cm")
print(f"at {T_main:.0f} K: kappa {kappa10:.1f} W/(m K)")
print(f"at {T_main:.0f} K: W {1/kappa10:.4e} m K/W")
print(f"at {T_main:.0f} K: L/L0 full {L10:.5f}, T^2 law {law:.5f}")
print("T(K), rho(uohm cm), kappa(W/m/K), L/L0, T^2 law, L/L0 with residual")
for T in (5, 10, 20, 30, 50, 100, 300):
    r, kap, ratio = transport(T)
    dirty = transport(T, rho_res)[2]
    limit = law * (T / T_main)**2
    print(f"{T:4d} {r*1e8:.3e} {kap:.4g} {ratio:.5f} {limit:.5f} {dirty:.4f}")
scan = np.arange(20, 121, 10)
dirty_scan = [transport(float(T), rho_res)[2] for T in scan]
best = int(np.argmin(dirty_scan))
print(f"residual resistivity {rho_res*1e8:.2f} uohm cm")
print(f"lowest L/L0 with residual {dirty_scan[best]:.4f} near {scan[best]} K")
print(f"residual/phonon resistivity at 10 K {rho_res/rho10:.3e}")
print(f"phonon rates at 10 K: charge {rate_charge:.3e}, "
      f"heat {rate_heat:.3e} s^-1")
print(f"electron-electron rate, rough, at 10 K {rate_ee:.2e} s^-1")
print(f"its ratio to charge rate {rate_ee/rate_charge:.2f}, "
      f"to heat rate {rate_ee/rate_heat:.3f}")
print(f"mean free path at 10 K: charge {vF/rate_charge*1e6:.1f} um, "
      f"heat {vF/rate_heat*1e6:.2f} um")
print(f"smallest longitudinal umklapp phonon {hbar*c*q_gap/kB:.1f} K")
print("longitudinal umklapp/normal resistivity at 5, 10, 20 K: "
      + ", ".join(f"{umklapp_ratio(T):.2e}" for T in (5, 10, 20)))
print(f"longitudinal phonon heat conductivity {kappa_lattice:.4f} W/(m K)")
print(f"phonon path to electrons at 5 kT, 10 K: {phonon_path*1e9:.1f} nm")
print(f"share removable by drag: rho {share_charge:.4f}, W {share_heat:.2e}")
print("tests ok")
```

Running it gives:

```
carrier density 2.00e+22 cm^-3; cells 2.50e+22 cm^-3
Theta 500 K; lambda 0.40; mass 1 m_e
mass density 5.0 g/cm^3
kF 8.398 nm^-1; qD 11.397 nm^-1; b 0.9210
Fermi energy 2.687 eV; coupling D 12.66 eV
vF 9.722e+05 m/s; sound speed 5744 m/s; c/vF 0.00591
Gamma 1.645e+14 s^-1; L0 2.4430e-08 V^2/K^2
A 248.8627; C grid 0.13152; C Ritz 0.13152
C from trial g=x 0.08698; C/C_trial 1.5120
(3/pi^2) C A = 9.9486
low-T powers: rho 4.9996, W 1.9998, L 1.9998
b halved: rho factor 0.5001, kappa factor 0.9999
L/L0 at T = 5 Theta: 0.9948
W/T^2 limit 2.3912e-06 m/(W K)
L/(L0 T^2) limit 3.6651e-05 K^-2
at 10 K: rho 2.1293e-05 uohm cm
at 10 K: kappa 4194.6 W/(m K)
at 10 K: W 2.3840e-04 m K/W
at 10 K: L/L0 full 0.00366, T^2 law 0.00367
T(K), rho(uohm cm), kappa(W/m/K), L/L0, T^2 law, L/L0 with residual
   5 6.682e-07 1.674e+04 0.00092 0.00092 0.9892
  10 2.129e-05 4195 0.00366 0.00367 0.9242
  20 6.701e-04 1058 0.01451 0.01466 0.6446
  30 4.946e-03 477.7 0.03224 0.03299 0.3891
  50 5.589e-02 182.3 0.08342 0.09163 0.1977
 100 7.730e-01 73.78 0.23345 0.36651 0.2557
 300 6.869e+00 77.52 0.72654 3.29860 0.7295
residual resistivity 0.10 uohm cm
lowest L/L0 with residual 0.1842 near 60 K
residual/phonon resistivity at 10 K 4.696e+03
phonon rates at 10 K: charge 1.200e+08, heat 3.282e+10 s^-1
electron-electron rate, rough, at 10 K 4.14e+09 s^-1
its ratio to charge rate 34.54, to heat rate 0.126
mean free path at 10 K: charge 8101.1 um, heat 29.62 um
smallest longitudinal umklapp phonon 142.6 K
longitudinal umklapp/normal resistivity at 5, 10, 20 K: 4.57e-08, 5.40e-03, 6.04e-01
longitudinal phonon heat conductivity 0.0311 W/(m K)
phonon path to electrons at 5 kT, 10 K: 54.4 nm
share removable by drag: rho 1.0000, W 2.51e-05
tests ok
```
